Direct tunnelling through a trapezoidal oxide barrier: limits and scaling

1. Model and conventions

An electron meets an oxide of thickness tox that carries a voltage Vox of magnitude below or above φ/q. Here q > 0 is the elementary charge, and φ is the barrier height at the entry interface, measured from the electron's energy. The oxide holds no charge, so the field F = Vox/tox is uniform. The potential energy falls along the direction of travel x. Image forces and transverse momentum are set to zero, and one effective mass m applies throughout the oxide.

The local decay constant is

κx = √[2m(φ − qFx)]/ħ, with entry value κ = √(2mφ)/ħ.

The symbol T denotes the WKB exponential factor with its prefactor set to 1: T = exp(−S), where S is twice the integral of κx over the forbidden region. The premises are S ≫ 1 and a slowly varying κx. If the path ends at a turning point inside the oxide, the connection formula for a linear potential is used there.

The numerical example is a model SiO2 layer with tox = 1.2 nm and Vox = 1 V. Its barrier height φ = 3 eV and mass m = 0.4 mₑ are assumed parameters (mₑ is the free-electron mass), so the numbers below belong to this model.

2. Dimensional analysis

S depends on tox, m, φ, qVox and ħ. Five quantities in three base dimensions leave two independent groups:

κtox and u = qVox/φ.

The WKB exponent is a momentum integral divided by ħ. Since u does not contain ħ and κtox is proportional to 1/ħ, S must be linear in κtox:

S = 2κtox g(u).

With ξ = x/tox, the trapezoid (u < 1) gives

g(u) = ∫₀¹ √(1 − uξ) dξ = (2/(3u)) [1 − (1 − u)^(3/2)].

For u ≥ 1 the integral stops at ξ = 1/u, and g(u) = 2/(3u).

Defining the Fowler-Nordheim constant B = 4√(2m) φ^(3/2)/(3ħq) gives B/F = 4κtox/(3u). Hence

T = exp{−(B/F)[1 − (1 − u)^(3/2)]} for u < 1,
T = exp(−B/F) for u ≥ 1.

For the example, κ = 5.61 nm⁻¹, u = 0.333, F = 0.833 V/nm and B = 22.4 V/nm. The results are S = 12.3 and T = 4.67 × 10⁻⁶.

3. Voltage at fixed thickness

Small voltage. Expanding (1 − u)^(3/2) = 1 − 3u/2 + 3u²/8 + u³/16 + … gives

g = 1 − u/4 − u²/24 − …

The limit Vox → 0 is therefore T → exp(−2κtox), the rectangular barrier. The term u/4 has a simple origin: the mean barrier height is φ(1 − u/2), and the square root halves the relative change.

Successive approximations for the example are:

Rectangular barrier: S = 13.5, T = 1.41 × 10⁻⁶
With −u/4: S = 12.3, T = 4.34 × 10⁻⁶
With −u/4 − u²/24: S = 12.3, T = 4.62 × 10⁻⁶
Full trapezoid: S = 12.3, T = 4.67 × 10⁻⁶

A small u alone does not make the rectangular value of T accurate. To first order the voltage multiplies T by exp(κtox u/2), so the condition is κtox u/2 ≪ 1. This factor reaches e at

Vox ≈ 2φ/(qκtox) = 0.891 V.

Solving with the full g(u) gives 0.846 V. The example lies above this crossover, and its T is 3.30 times the rectangular value.

Approach to qVox = φ. Put δ = 1 − u. From below,

g = (2/3)(1 + δ − δ^(3/2) + …).

The triangular form 2/(3u) has the same value, 2/3, and the same slope, −2/3, at u = 1. The two branches join without a kink, and S = B/F there.

Large voltage. For u ≥ 1, S = 4κtox/(3u) falls as 1/Vox. This branch has no further correction within the model. It reaches S = 1 at F = B, or Vox = 26.9 V in the example, so the premise S ≫ 1 requires F ≪ B.

The low-voltage asymptote g = 1 and the triangular form g = 2/(3u) intersect at u = 2/3, which is Vox = 2.00 V. The full function there is 1 − 3^(−3/2) = 0.808. The change of barrier shape comes later, at u = 1, or Vox = 3.00 V.

4. Thickness: state what is held fixed

Fixed voltage. Here u is constant and S is proportional to tox. One decade of T costs a thickness

Δt = ln 10/[2κ g(u)] = 0.225 nm.

As Vox → 0 this becomes ln 10/(2κ) = 0.205 nm. The example layer attenuates like a rectangular barrier of thickness tox g(u) = 1.09 nm.

Fixed field. Now u = tox/t*, where t* = φ/(qF) = 3.60 nm. For thin layers,

S = 2κtox[1 − tox/(4t*) − …].

Differentiating the full result gives dS/dtox = 2κ√(1 − u), which is twice the decay constant at the exit. The local thickness per decade is

ln 10/[2κ√(1 − u)] = 0.251 nm.

It exceeds the fixed-voltage value because g is the average of √(1 − uξ), whereas √(1 − u) is its smallest value. At tox = t* the slope vanishes. Thicker layers have S = B/F, independent of thickness.

Where does the triangular formula become usable below t*? The exponents differ by

D = B/F − S = (B/F)(1 − u)^(3/2).

At fixed field, D = 1 when tox = t*[1 − (F/B)^(2/3)] = 3.20 nm. Thinner layers have a T more than e times the triangular value. At 1.2 nm, D = 14.7: the triangular formula would give T = 2.00 × 10⁻¹², too small by a factor of 2.33 × 10⁶.

5. Barrier height and mass

High barrier. When φ ≫ qVox,

S = (2tox√(2m)/ħ)[√φ − qVox/(4√φ) − …].

Low barrier. When φ ≤ qVox,

S = 4tox√(2m) φ^(3/2)/(3ħqVox).

The local power p = d ln S/d ln φ, taken at fixed tox, m and Vox, connects these regimes. For u < 1,

p = 3/2 − √(1 − u)/g(u) = 1/2 + u/4 + …

It tends to 1/2 for a high barrier and equals 3/2 at u = 1. The example has p = 0.604, so a small relative change in φ changes S by 0.604 times that relative change. At 1 V the barrier shape changes at φ = qVox = 1.00 eV, and the two leading power laws cross at φ = 3qVox/2 = 1.50 eV.

Mass. S is proportional to √m at every u, so m shifts no crossover in barrier shape. For small m the exponential expands as T = 1 − S + …, but this limit violates S ≫ 1. With the other parameters of the example fixed, S = 1 at m = 0.00265 mₑ. A large mass satisfies S ≫ 1 and suppresses T exponentially in √m.

6. Checking the slow-variation premise

For u < 1 the ratio |dκx/dx|/κx² is largest at the exit, where it equals

ρ = u/[2κtox(1 − u)^(3/2)].

The example has ρ = 0.0455, below one tenth. Comparison with D gives

D = 2/(3ρ).

This relation limits the interpretation of the join. When the trapezoidal and triangular exponents differ by less than 1, ρ exceeds 2/3 and κx does not vary slowly at the exit. In that interval the formula joins the two WKB exponents continuously, but the slow-variation premise does not support its small correction D.

7. Working procedure

First compute u. If u ≥ 1, use S = B/F. If u < 1, use the trapezoidal exponent and check that S ≫ 1 and ρ ≪ 1. Replace it by 2κtox only if κtox u/2 ≪ 1 as well as u ≪ 1. For a thickness change, use g(u) in the decade rule at fixed voltage and √(1 − u) in the local rule at fixed field.